# Thickness of one complete GaAs layer on three crystal faces

## Problem

In atomic layer epitaxy, a GaAs surface is exposed in turn to a gallium precursor and an arsenic precursor, with purges between them. Suppose that each cycle adds one complete crystal layer everywhere on the surface. Show that the film then gains about 2.83, 3.26 and 2.00 Å per cycle on the (001), (111) and (110) faces respectively.

GaAs has the zinc-blende structure. Take its measured room-temperature lattice constant, $a=5.653$ Å, as given. The film is unstrained, and its thickness is measured along the surface normal at room temperature.

A *complete layer* means the least material that must be added to recover the same surface, with the same termination and atomic arrangement, at a greater height. A sideways shift of the pattern is allowed, since it makes no difference on an extended face.

Then find, for each face, the film thickness after 100 cycles of 8 s, the growth rate, and the number of cycles that comes nearest to a 50 nm film.

## Hints

1. Place a Ga atom at the origin. Which translations carry every Ga atom to a Ga site and every As atom to an As site?
2. If the new surface is the old one moved by such a translation, which component of the translation is the added thickness?
3. For each face, look for the smallest positive value of that component. The translation may also have a component along the face.
4. For an independent check, find the volume belonging to one Ga–As pair and the number of pairs per unit area in the layer.

## Solution

### The allowed translations

The Ga atoms form a face-centred cubic lattice. Three translations that generate it are

$$\frac a2(0,1,1),\qquad \frac a2(1,0,1),\qquad \frac a2(1,1,0).$$

Taking them $m_1$, $m_2$ and $m_3$ times, with integer $m_i$, gives

$$\mathbf R=\frac a2(n_1,n_2,n_3),$$

$$n_1=m_2+m_3,\quad n_2=m_1+m_3,\quad n_3=m_1+m_2 .$$

The sum $n_1+n_2+n_3=2(m_1+m_2+m_3)$ is even. Conversely, solving for the first coefficient gives

$$m_1=\frac{-n_1+n_2+n_3}{2}=\frac{n_1+n_2+n_3}{2}-n_1,$$

and similarly for the other two. These are integers whenever the sum of the $n_i$ is even. The lattice translations are therefore all the vectors $\mathbf R$ with integer $n_i$ and an even sum.

Each As atom is displaced from a Ga atom by $\boldsymbol\tau=(a/4)(1,1,1)$. All As atoms are thus carried to As sites by the same vectors $\mathbf R$. The vector $\boldsymbol\tau$ itself is not a translation of the crystal. It carries Ga to As, but it carries the As atom at $\boldsymbol\tau$ to $(a/2)(1,1,1)$, which is vacant.

### From translation to thickness

Let $\mathbf h$ be the vector of Miller indices. In a cubic crystal it is perpendicular to the face, so the unit normal is $\mathbf h/|\mathbf h|$. Moving the surface by $\mathbf R$ raises it by

$$\frac{\mathbf R\cdot\mathbf h}{|\mathbf h|}.$$

The component of $\mathbf R$ along the face adds no thickness. The thickness $d$ of one complete layer is the smallest positive value of this expression.

**(001).** Here $\mathbf h=(0,0,1)$ and $|\mathbf h|=1$, so the rise is $an_3/2$. The value $n_3=1$ is allowed, for example with $(n_1,n_2,n_3)=(0,1,1)$. Hence

$$d_{001}=\frac a2 .$$

**(111).** Here $|\mathbf h|=\sqrt3$, and the rise is

$$\frac{a}{2\sqrt3}(n_1+n_2+n_3).$$

The sum must be even, so its smallest positive value is 2:

$$d_{111}=\frac{a}{2\sqrt3}\times2=\frac{a}{\sqrt3}.$$

Reversing the normal replaces $\mathbf R$ by $-\mathbf R$ and leaves $d$ unchanged. The result therefore holds for both polar faces, (111)A and (111)B.

**(110).** Here $|\mathbf h|=\sqrt2$, and the rise is

$$\frac{a}{2\sqrt2}(n_1+n_2).$$

Now $n_1+n_2=1$ is allowed, because an odd $n_3$ makes the total even; an example is $(1,0,1)$. Therefore

$$d_{110}=\frac{a}{2\sqrt2}.$$

### What each layer contains

Put a Ga plane at height zero. The next Ga plane is at height $d$. The As planes have the same spacing, but are displaced by the normal component of $\boldsymbol\tau$:

$$\frac{\boldsymbol\tau\cdot\mathbf h}{|\mathbf h|}=
\begin{cases}
a/4 & (001)\\
\sqrt3\,a/4 & (111)\\
a/(2\sqrt2)=d_{110} & (110).
\end{cases}$$

On (001), Ga and As planes alternate at equal gaps of 1.413 Å. A single plane changes the termination from one element to the other, and two planes are needed to restore it.

On (111), the As plane lies 2.448 Å above the Ga plane. The remaining gap to the next Ga plane is

$$\frac{a}{\sqrt3}-\frac{\sqrt3\,a}{4}
=\frac{4a-3a}{4\sqrt3}
=\frac{a}{4\sqrt3}=0.816\ \text{Å}.$$

The four bonds of a Ga atom point along $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. Their scalar products with $\mathbf h=(1,1,1)$ are $3,-1,-1,-1$. Each Ga atom thus has one bond across the wide gap and three across the narrow one. The two planes either side of the narrow gap form the familiar (111) bilayer.

On (110), the As displacement equals a whole layer spacing, so every plane contains both elements. The scalar products are $2,0,0,-2$: a Ga atom has two bonds within its plane, one above and one below. One mixed plane is already a complete layer.

This last case limits what the geometry can say about growth. On (001) and (111), each plane contains one element, so the geometry allows alternate pulses to fill alternate planes. On (111), however, one of the two elements arrives with only one bond per atom to the plane below. On (110), a Ga pulse alone cannot complete a plane that also needs As. One layer per cycle is an assumption on every face, and on (110) it needs a separate chemical justification.

### Check by volume

The cubic cell has volume $a^3$ and contains four Ga–As pairs, so each pair occupies $a^3/4$. If one layer contains $N$ Ga atoms per unit area, and equally many As atoms, its thickness must be

$$d=N\frac{a^3}{4}.$$

The densities follow from the smallest repeating mesh in each face, which holds one Ga atom per layer.

- On (001), the mesh is a square of side $a/\sqrt2$ and area $a^2/2$, so $N=2/a^2$.
- On (111), the mesh vectors have length $a/\sqrt2$ and meet at $120^\circ$. The area is $(a^2/2)(\sqrt3/2)=\sqrt3a^2/4$, so $N=4/(\sqrt3a^2)$.
- On (110), the mesh is a rectangle with sides $a$ and $a/\sqrt2$. Its area is $a^2/\sqrt2$, so $N=\sqrt2/a^2$.

Multiplication by $a^3/4$ gives $a/2$, $a/\sqrt3$ and $\sqrt2a/4=a/(2\sqrt2)$, as before. The (111) layer is the thickest of the three because it holds the most pairs per unit area.

### Numerical values

$$d_{001}=\frac{5.653}{2}\ \text{Å}=2.83\ \text{Å},$$

$$d_{111}=\frac{5.653}{\sqrt3}\ \text{Å}=3.26\ \text{Å},$$

$$d_{110}=\frac{5.653}{2\sqrt2}\ \text{Å}=2.00\ \text{Å}.$$

These are the required values. The three rounded figures hold together for $a$ between 5.6500 and 5.6551 Å. The lower limit comes from (001), as $2\times2.825$ Å, and the upper from (111), as $\sqrt3\times3.265$ Å. The second decimal is therefore sensitive to small changes in the lattice constant.

For 100 cycles, the thickness is $100d$. At 8 s per cycle there are $3600/8=450$ cycles per hour, so the growth rate is $450d$ per hour. On (001), for instance, $450\times0.28265$ nm gives 127.2 nm/h. The number of cycles for 50 nm is the integer nearest to $50\ \text{nm}/d$.

| Face | 100 cycles (nm) | Rate (nm/h) | Cycles for 50 nm |
|---|---:|---:|---:|
| (001) | 28.265 | 127.2 | 177 |
| (111) | 32.64 | 146.9 | 153 |
| (110) | 19.99 | 89.9 | 250 |

The nearest films are 50.03, 49.94 and 49.97 nm thick. Thickness can be chosen in whole layers, so the rounding error is at most half a layer. At equal cycle time, the rates stand in the ratio of the layer thicknesses.

## Variation 1: a Ga pulse that ends too soon

**Question.** On (001), trimethylgallium arrives at a partial pressure of $10^{-4}$ Torr and a temperature of 773 K. Each molecule that strikes an empty site reacts with probability $s=0.1$; one that strikes a filled site leaves. What is the mean growth per cycle for pulses of 1, 2 and 4 s?

**Solution.** The gas has number density $P/(kT)$. Let $v$ be the velocity component towards the surface. Averaging it over the Maxwell distribution gives the number of molecules striking unit area per unit time:

$$F=\frac{P}{kT}\sqrt{\frac{m}{2\pi kT}}
\int_0^\infty v\,e^{-mv^2/(2kT)}\,dv .$$

The integral equals $kT/m$, so

$$F=\frac{P}{kT}\sqrt{\frac{kT}{2\pi m}}
=\frac{P}{\sqrt{2\pi mkT}} .$$

For a molecular mass of 114.8 u, this is $F=1.179\times10^{16}\ \text{cm}^{-2}\,\text{s}^{-1}$. Here $T$ is the temperature of the gas. At so low a pressure the mean free path is tenths of a metre unless a carrier gas is present, so the gas need not be as hot as the substrate; at 300 K the same pressure gives a flux 1.6 times larger.

Let $\theta$ be the filled fraction of the $N$ Ga sites per unit area. A fraction $1-\theta$ of the arriving molecules meets empty sites, so

$$N\frac{d\theta}{dt}=sF(1-\theta).$$

Separating the variables and using $\theta(0)=0$ gives

$$-\ln(1-\theta)=\frac{sFt}{N},\qquad
\theta=1-e^{-t/t_0},\qquad t_0=\frac{N}{sF}.$$

Use the room-temperature site density, $N=6.259\times10^{14}\ \text{cm}^{-2}$; thermal expansion at 773 K would lower it by only about 0.6%. Then

$$t_0=\frac{6.259\times10^{14}}{0.1\times1.179\times10^{16}}\ \text{s}=0.531\ \text{s}.$$

Assume that the As pulse completes one pair for each Ga atom added, and that every cycle offers the same number of Ga sites. The added volume per unit area is then $\theta N a^3/4=\theta d_{001}$.

| Ga pulse (s) | Filled fraction | Mean growth per cycle (Å) |
|---:|---:|---:|
| 1 | 0.848 | 2.397 |
| 2 | 0.977 | 2.761 |
| 4 | 0.9995 | 2.825 |

For $t\ll t_0$, the exponential gives $\theta\approx t/t_0$, and growth is proportional to the dose. For $t\gg t_0$, it saturates at one layer. Under the assumptions above, a 2 s pulse leaves the film 2.3% thinner than complete layers would make it. The assumption of a constant number of sites is a strong one. On (001) each atom rests on two atoms of the plane below, so one missing Ga atom leaves two As sites and then four Ga sites of the next plane short of a support. If such sites stay blocked until the vacancy is filled, and surface diffusion does not repair it, the deficit can be many times larger than $1-\theta$.

The saturation value is built into this model, which provides $N$ sites and no more. If the precursor decomposes and keeps depositing surplus gallium, growth can exceed one layer per cycle. Beyond that point, a longer pulse makes the error worse.

## Variation 2: a hot, slightly tilted surface

**Question.** How do the layer thicknesses change at a growth temperature of 773 K? Separately, what does a miscut of $2^\circ$ do to growth on (001) at room-temperature dimensions? Take a rough expansion coefficient $\alpha=6\times10^{-6}\ \text{K}^{-1}$ and a reference temperature of 300 K.

**Solution.** All three thicknesses are proportional to $a$. A cubic crystal expands equally in all directions, so each is multiplied by

$$1+\alpha\,\Delta T=1+(6\times10^{-6})(473)=1.00284 .$$

At growth temperature the layers measure 2.835, 3.273 and 2.004 Å on (001), (111) and (110); with so rough an $\alpha$ the last digit is uncertain by one or two units. The (111) value now rounds to 3.27 Å, which is why the problem specifies room temperature.

A surface tilted by $\beta$ consists of terraces of width $w$ separated by steps of height $d$, with $\tan\beta=d/w$. For $2^\circ$ and $d=2.8265$ Å, $w=8.09$ nm. If the steps stay where they are, one layer adds a cross-section $wd$ for each terrace, while the average surface has length $\sqrt{w^2+d^2}$ for each terrace. The thickness along the average normal is

$$\frac{wd}{\sqrt{w^2+d^2}}=d\cos\beta,$$

because $w/\sqrt{w^2+d^2}=\cos\beta$. The loss is 0.061%. This is only the projection effect. A terrace holds a whole number of atomic rows, and the steps can advance or retreat in each cycle. For a tilt towards [110] the normal is $(\sin\beta/\sqrt2,\ \sin\beta/\sqrt2,\ \cos\beta)$, and the translations $(a/2)(\pm1,0,1)$ raise the surface by $d(\cos\beta\pm\sin\beta/\sqrt2)$, about 2.5% more or less than $d\cos\beta$. What happens at the step edges can therefore outweigh the projection loss by a factor of about 40.

## Comparison with a real process

Trimethylgallium and arsine near 500 °C are a real route to atomic layer epitaxy of GaAs. The 8 s cycle, the partial pressure and the reaction probability are round assumptions here, and real values depend on the reactor and surface. For the two shorter pulses, incomplete filling is the largest of the three corrections calculated: 15% for 1 s and 2.3% for 2 s, against 0.28% for thermal expansion and 0.061% for the miscut. For the 4 s pulse it falls to about 0.05%, comparable with the miscut figure; which of the two is smaller changes with a 2% change in $s$. These figures assume a constant number of sites and stationary steps, and blocked sites or step-edge effects can be larger than any of the small ones. Surplus deposition has not been calculated; if it adds 5% of a layer per cycle to layers that are otherwise complete, the film is 5% too thick. A measured growth per cycle close to $d$ is therefore consistent with complete layers, but does not prove them, since missing and surplus material can cancel in the average. The numerical output below gives the room-temperature layer thicknesses to four decimals.

## Values computed for the example and the checks

```
lattice constant a = 5.653 angstrom
(001) layer thickness = 2.8265 angstrom
(001) Ga atoms per layer = 6.259e+14 per cm2
(001) height of next As plane above Ga plane = 1.413 angstrom
(001) from that As plane to next Ga plane = 1.413 angstrom
(001) Ga bonds above/in/below plane = 2/0/2
(111) layer thickness = 3.2638 angstrom
(111) Ga atoms per layer = 7.227e+14 per cm2
(111) height of next As plane above Ga plane = 2.448 angstrom
(111) from that As plane to next Ga plane = 0.816 angstrom
(111) Ga bonds above/in/below plane = 1/0/3
(110) layer thickness = 1.9986 angstrom
(110) Ga atoms per layer = 4.425e+14 per cm2
(110) height of next As plane above Ga plane = 0.000 angstrom
(110) from that As plane to next Ga plane = 1.999 angstrom
(110) Ga bonds above/in/below plane = 1/2/1
all three figures hold for a from 5.6500 to 5.6551 angstrom
example: 100 cycles of 8 s; target film 50 nm
(001) film = 28.26 nm, rate = 127.2 nm/h
(001) cycles nearest to target = 177, film = 50.03 nm
(111) film = 32.64 nm, rate = 146.9 nm/h
(111) cycles nearest to target = 153, film = 49.94 nm
(110) film = 19.99 nm, rate = 89.9 nm/h
(110) cycles nearest to target = 250, film = 49.97 nm
precursor pressure = 1e-04 Torr, T = 773 K
precursor mass = 114.8 u, reaction probability = 0.1
impingement flux = 1.179e+16 per cm2 per s
site-filling time N/(sF) = 0.531 s
(001) pulse 1 s: filled fraction = 0.8480, growth per cycle = 2.397 angstrom
(001) pulse 2 s: filled fraction = 0.9769, growth per cycle = 2.761 angstrom
(001) pulse 4 s: filled fraction = 0.9995, growth per cycle = 2.825 angstrom
expansion coefficient (rough) = 6e-06 per K, from 300 K
thermal expansion at growth temperature = 0.28 percent
(001) layer thickness at growth temperature = 2.835 angstrom
(111) layer thickness at growth temperature = 3.273 angstrom
(110) layer thickness at growth temperature = 2.004 angstrom
miscut = 2 degrees, terrace width = 8.09 nm
thickness loss from miscut = 0.061 percent
```
